# Point-group symmetry breaking in real restricted Hartree–Fock theory: test program

```python
# Symmetry of closed-shell Hartree-Fock (RHF) orbitals, tested on the H6 hexagon (D6h, side R).
# P = 2 Co Co^T in a Loewdin AO basis, F = h + G[P], G = J - K/2, D(g) = AO representation.
# Claims: F[D P D^T] = D F[P] D^T; at invariant P the gradient is a1g only;
# at a stationary point E(C exp K) = E0 + 2 k.M.k + O(k^3) with M = (e_a-e_i) + 4(ai|bj) - (ab|ij) - (aj|bi), block diagonal
# in irreps (triplet matrix: no 4(ai|bj)).  Minimal basis, b2u mode k = sqrt2*theta*v:
# E = E0 + 2 lam u + b u^2, u = 2 sin^2 theta, so u* = -lam/b, dE = -lam^2/b for lam < 0.
# PPP ring: lam = 2t - g/3, b = 2g/3, g = gamma12 - gamma14.  Roothaan gain = 1 - lam/gap.
import numpy as np
from types import SimpleNamespace as NS
from scipy.linalg import expm
from scipy.optimize import brentq, minimize
from scipy.constants import physical_constants as pc
from pyscf import gto, scf

EV = pc['Hartree energy in eV'][0]
rng = np.random.default_rng(1)
NO = 3
GROUP = [('r', m) for m in range(6)] + [('s', m) for m in range(6)]  # j->j+m, j->m-j
IRR = ['a1g', 'a2g', 'b1u', 'b2u', 'e1u', 'e2g']

def chi(irr, g):
    rot, m = g[0] == 'r', g[1]
    if irr[0] == 'e':
        return 2*np.cos(int(irr[1])*np.pi*m/3) if rot else 0.0
    return (1 if irr[0] == 'a' else (-1)**m) * (1 if rot or irr[1] == '1' else -1)

def projector(irr, reps):
    return (2 if irr[0] == 'e' else 1)/12*sum(chi(irr, g)*d for g, d in zip(GROUP, reps))

def span(p):
    w, v = np.linalg.eigh(0.5*(p + p.T))
    return v[:, w > 0.5]

def make(h, eri, enuc, nb):
    n, reps = len(h), []
    for kind, m in GROUP:
        p = np.zeros((6, 6))
        for j in range(6):
            p[(j + m) % 6 if kind == 'r' else (m - j) % 6, j] = 1
        reps.append(np.kron(p, np.eye(nb)))
    gt = (eri - 0.5*eri.transpose(0, 2, 1, 3)).reshape(n*n, n*n)
    return NS(h=h, eri=eri, enuc=enuc, n=n, D=reps, gt=gt)

def hexagon(R, basis):
    mol = gto.M(atom=[('H', (R*np.cos(j*np.pi/3), R*np.sin(j*np.pi/3), 0)) for j in range(6)],
                basis=basis, unit='Angstrom', verbose=0)
    w, v = np.linalg.eigh(mol.intor('int1e_ovlp'))
    X = v @ np.diag(w**-0.5) @ v.T
    h = X @ (mol.intor('int1e_kin') + mol.intor('int1e_nuc')) @ X
    eri = np.einsum('pqrs,pa,qb,rc,sd->abcd', mol.intor('int2e'), X, X, X, X, optimize=True)
    s = make(h, eri, mol.energy_nuc(), mol.nao//6)
    s.mol, s.X = mol, X
    return s

G = lambda s, P: (s.gt @ P.ravel()).reshape(s.n, s.n)
fock = lambda s, P: s.h + G(s, P)
dens = lambda C: 2*C[:, :NO] @ C[:, :NO].T
energy = lambda s, P: np.sum(P*(s.h + 0.5*G(s, P))) + s.enuc
asym = lambda s, A, idx=range(12): max(abs(s.D[i] @ A @ s.D[i].T - A).max() for i in idx)

def rotate(C, k):
    K = np.zeros((len(C), len(C)))
    K[NO:, :NO] = k.reshape(-1, NO)
    return C @ expm(K - K.T)

def sym_scf(s):
    Ba, Be = span(projector('a1g', s.D)), span(projector('e1u', s.D))
    def occ(F):
        a = Ba @ np.linalg.eigh(Ba.T @ F @ Ba)[1][:, :1]
        e = Be @ np.linalg.eigh(Be.T @ F @ Be)[1][:, :2]
        P = 2*(a @ a.T + e @ e.T)
        return sum(d @ P @ d.T for d in s.D)/12
    P = occ(s.h)
    for _ in range(2000):
        Pn = occ(fock(s, P))
        err = abs(Pn - P).max()
        if err < 1e-11:
            break
        P = 0.5*(P + Pn)
    assert err < 1e-11
    eps, C = np.linalg.eigh(fock(s, Pn))
    assert abs(dens(C) - Pn).max() < 1e-8          # aufbau holds
    return eps, C

def stability(s, eps, C, triplet=False):
    o, v = C[:, :NO], C[:, NO:]
    vovo = np.einsum('pqrs,pa,qi,rb,sj->aibj', s.eri, v, o, v, o, optimize=True)
    vvoo = np.einsum('pqrs,pa,qb,ri,sj->aibj', s.eri, v, v, o, o, optimize=True)
    M = (0 if triplet else 4)*vovo - vvoo - vovo.transpose(0, 3, 2, 1)
    d = (eps[NO:, None] - eps[None, :NO]).ravel()
    return M.reshape(d.size, d.size) + np.diag(d)

def kappa_proj(s, C):
    o, v = C[:, :NO], C[:, NO:]
    reps = [np.kron(v.T @ d @ v, o.T @ d @ o) for d in s.D]
    return {i: projector(i, reps) for i in IRR}

def blocks(s, eps, C, triplet=False):
    M, out = stability(s, eps, C, triplet), {}
    for i, p in kappa_proj(s, C).items():
        B = span(p)
        if B.shape[1]:
            w, v = np.linalg.eigh(B.T @ M @ B)
            out[i] = (w, B @ v)
    return out

def descend(s, C, k):
    for _ in range(2):
        r = minimize(lambda x: energy(s, dens(rotate(C, x))), k, method='BFGS',
                     jac='3-point', options={'gtol': 1e-8})
        C, k = rotate(C, r.x), 0*k
    return C

def quartic(s, C, v):
    U, sv, Wt = np.linalg.svd(v.reshape(3, 3))
    assert abs(sv - [0.5**0.5, 0.5**0.5, 0]).max() < 1e-9
    o, a = C[:, :NO] @ Wt[:2].T, C[:, NO:] @ U[:, :2]
    Pc, Ps = o @ o.T - a @ a.T, o @ a.T + a @ o.T
    return 0.5*np.sum(Pc*G(s, Pc)) - 0.5*np.sum(Ps*G(s, Ps))

def pyscf_check(s, P):
    dm, S = s.X @ P @ s.X, s.mol.intor('int1e_ovlp')
    h, vf = scf.hf.get_hcore(s.mol), scf.hf.get_veff(s.mol, dm)
    assert abs(np.sum(dm*(h + 0.5*vf)) + s.mol.energy_nuc() - energy(s, P)) < 1e-9
    assert abs((h + vf) @ dm @ S - S @ dm @ (h + vf)).max() < 1e-5

def lowest(R, basis, irr, triplet=False):
    s = hexagon(R, basis)
    return blocks(s, *sym_scf(s), triplet)[irr][0][0]

show = lambda bl: ' '.join(f"{i}[{len(w)}] {w[0]:+.4f}" for i, (w, _) in bl.items())

# equivariance, persistence of symmetry, symmetry of the gradient
s = hexagon(2.0, '6-31g')
Q = rng.normal(size=(12, 12)); Q += Q.T
assert max(abs(fock(s, d @ Q @ d.T) - d @ fock(s, Q) @ d.T).max() for d in s.D) < 1e-10
C0 = np.linalg.eigh(s.h)[1]
P = dens(C0)
for _ in range(8):
    P = dens(np.linalg.eigh(fock(s, P))[1])
assert asym(s, P) < 1e-9 and abs(P - dens(C0)).max() > 1e-3
grad = np.array([energy(s, dens(rotate(C0, 1e-4*e))) - energy(s, dens(rotate(C0, -1e-4*e)))
                 for e in np.eye(27)])/2e-4
assert abs(grad - 4*(C0.T @ fock(s, dens(C0)) @ C0)[NO:, :NO].ravel()).max() < 1e-6
ga = kappa_proj(s, C0)['a1g'] @ grad
assert np.linalg.norm(ga) > 1e-3 and np.linalg.norm(grad - ga) < 1e-6
print("H6 6-31G R=2.0 A, core-Hamiltonian start")
print(f"asymmetry of P after 8 free Roothaan steps = {asym(s, P):.1e}")
print(f"gradient norm a1g = {np.linalg.norm(ga):.4f} Eh, rest = {np.linalg.norm(grad-ga):.1e} Eh")

# stable side
s = hexagon(2.0, 'sto-3g'); eps, C = sym_scf(s); bl = blocks(s, eps, C)
assert min(w[0] for w, _ in bl.values()) > 0
for _ in range(3):
    assert abs(dens(descend(s, C, 0.1*rng.normal(size=9))) - dens(C)).max() < 1e-5
print("H6 STO-3G R=2.0 A lowest M per block [dimension] (Eh):")
print(show(bl))
Rc = brentq(lowest, 1.0, 5.0, args=('sto-3g', 'b2u'), xtol=1e-8)
print(f"STO-3G singlet b2u onset Rc = {Rc:.4f} A")

# unstable side
R = 3.2
s = hexagon(R, 'sto-3g'); eps, C = sym_scf(s); P0 = dens(C); E0 = energy(s, P0)
pyscf_check(s, P0)
pr = {i: projector(i, s.D) for i in IRR}
labels = [max(IRR, key=lambda i: c @ pr[i] @ c) for c in C.T]
assert all(abs(c @ pr[l] @ c - 1) < 1e-9 for c, l in zip(C.T, labels))
assert labels == ['a1g', 'e1u', 'e1u', 'e2g', 'e2g', 'b1u']
half = asym(s, fock(s, dens(C[:, [0, 1, 3]])))
assert asym(s, fock(s, P0)) < 1e-10 and half > 1e-3
inv = {a + e: energy(s, 2*(pr[a] + pr[e])) for a in ('a1g', 'b1u') for e in ('e1u', 'e2g')}
assert min(inv, key=inv.get) == 'a1ge1u' and abs(inv['a1ge1u'] - E0) < 1e-10
Ek = lambda k: energy(s, dens(rotate(C, k)))
I9 = 5e-4*np.eye(9)
H = np.array([[Ek(a+c) - Ek(a-c) - Ek(c-a) + Ek(-a-c) for c in I9] for a in I9])/1e-6
hdev = abs(H/4 - stability(s, eps, C)).max()
assert hdev < 1e-5
kp = kappa_proj(s, C)
assert max(abs(kp[i] @ H @ kp[j]).max() for i in IRR for j in IRR if i != j) < 4e-5
bl = blocks(s, eps, C)
assert {i: len(w) for i, (w, _) in bl.items()} == {'b1u': 2, 'b2u': 1, 'e1u': 2, 'e2g': 4}
lam, v = bl['b2u'][0][0], bl['b2u'][1][:, 0]
assert lam < 0 and all(w[0] > 0 for i, (w, _) in bl.items() if i != 'b2u')
b = quartic(s, C, v)
assert b > 0
for th in (-1.2, -0.4, 0.1, 0.4, 0.9, 1.5):
    u = 2*np.sin(th)**2
    assert abs(Ek(2**0.5*th*v) - (E0 + 2*lam*u + b*u*u)) < 1e-10
Cb = min((descend(s, C, 0.1*rng.normal(size=9)) for _ in range(4)),
         key=lambda c: energy(s, dens(c)))
Pb = dens(Cb); Eb = energy(s, Pb); pyscf_check(s, Pb)
us = -lam/b; ths = np.arcsin(np.sqrt(us/2)); unum = 0.5*np.sum(pr['e2g']*Pb)
assert abs(Eb - E0 + lam**2/b) < 1e-8 and abs(unum - us) < 1e-5
bo = sorted([Pb[0, 1], Pb[1, 2]])
bf = [(1 + np.cos(2*ths) + sg*3**0.5*np.sin(2*ths))/3 for sg in (-1, 1)]
assert abs(np.array(bo) - bf).max() < 1e-5 and abs(np.diag(Pb) - 1).max() < 1e-5
assert asym(s, Pb, [0, 2, 4, 7, 9, 11]) < 1e-5 and asym(s, Pb, [1]) > 0.05
assert abs(energy(s, s.D[1] @ Pb @ s.D[1].T) - Eb) < 1e-10
Fb = Cb.T @ fock(s, Pb) @ Cb
(eo, uo), (ev, uv) = np.linalg.eigh(Fb[:NO, :NO]), np.linalg.eigh(Fb[NO:, NO:])
wb = np.linalg.eigvalsh(stability(s, np.r_[eo, ev], np.c_[Cb[:, :NO] @ uo, Cb[:, NO:] @ uv]))
assert wb[0] > 0 and abs(wb + lam*(2 - us)).min() < 1e-6
gap = eps[3] - eps[2]
Pn = dens(np.linalg.eigh(fock(s, dens(rotate(C, 1e-4*v))))[1])
gain = v @ (C[:, NO:].T @ Pn @ C[:, :NO]).ravel()/2e-4
assert abs(gain - (1 - lam/gap)) < 1e-5 and gain > 1
gz = s.eri[0, 0, 1, 1] - s.eri[0, 0, 3, 3]
assert abs(2*gz/3/b - 1) < 0.15                     # differential overlap is small, not zero
print(f"H6 STO-3G R={R} A")
print("orbital energies (Eh): " + ' '.join(f"{l} {e:+.4f}" for l, e in zip(labels, eps)))
print("invariant determinants (Eh): " + ' '.join(f"{k} {x:.5f}" for k, x in inv.items()))
print(f"asymmetry of F for half-filled e shells (one choice of orbitals) = {half:.4f} Eh")
print("lowest M per block [dimension] (Eh):")
print(show(bl))
print(f"max |finite-difference Hessian/4 - M| = {hdev:.1e} Eh")
print(f"E symmetric = {E0:.6f} Eh, gap = {gap:.5f} Eh")
print(f"lam = {lam:.6f} Eh, b = {b:.6f} Eh")
print(f"gamma12 = {s.eri[0,0,1,1]:.5f} Eh, gamma14 = {s.eri[0,0,3,3]:.5f} Eh, 2g/3 = {2*gz/3:.5f} Eh")
print(f"u* formula = {us:.5f}, e2g weight found = {unum:.5f}, theta* = {np.degrees(ths):.2f} deg")
print(f"E broken (free minimisation) = {Eb:.6f} Eh")
print(f"dE found = {Eb-E0:.6f} Eh = {(Eb-E0)*EV:.4f} eV, -lam^2/b = {-lam**2/b:.6f} Eh")
print(f"bond orders: symmetric {P0[0,1]:.4f}, broken {bo[1]:.4f} and {bo[0]:.4f}")
print("broken occupied energies (Eh): " + ' '.join(f"{e:+.4f}" for e in eo))
print(f"broken: lowest M = {wb[0]:.5f} Eh, -lam(2-u*) = {-lam*(2-us):.5f} Eh")
print(f"Roothaan gain found = {gain:.5f}, 1-lam/gap = {1-lam/gap:.5f}")

# triplet matrix against the UHF energy
def e_uhf(k):
    Ps = [dens(rotate(C, sg*k))/2 for sg in (1, -1)]
    Pt = Ps[0] + Ps[1]
    e = np.sum(Pt*s.h) + 0.5*np.einsum('pqrs,pq,rs', s.eri, Pt, Pt) + s.enuc
    return e - 0.5*sum(np.einsum('pqrs,pr,qs', s.eri, p, p) for p in Ps)
wt, vt = blocks(s, eps, C, True)['b1u']
assert abs((e_uhf(5e-4*vt[:, 0]) - E0)/(2*25e-8) - wt[0]) < 1e-5
Rt = brentq(lowest, 0.6, 3.0, args=('sto-3g', 'b1u', True), xtol=1e-8)
st = hexagon(Rt, 'sto-3g')
assert np.linalg.eigvalsh(stability(st, *sym_scf(st), True))[0] > -1e-6 and Rt < Rc
print(f"triplet b1u eigenvalue = {wt[0]:.5f} Eh, triplet onset R = {Rt:.4f} A")

# larger basis with a non-empty a1g block
s = hexagon(4.0, '6-31g'); eps, C = sym_scf(s); E0 = energy(s, dens(C)); pyscf_check(s, dens(C))
M, bl = stability(s, eps, C), blocks(s, eps, C)
for _ in range(4):
    k = rng.normal(size=27); k /= np.linalg.norm(k)
    d2 = sum(energy(s, dens(rotate(C, sg*5e-4*k))) - E0 for sg in (1, -1))/25e-8
    assert abs(d2/4 - k @ M @ k) < 1e-5
assert bl['a1g'][0][0] > 0 > bl['b2u'][0][0]
Pb = dens(descend(s, C, 0.3*bl['b2u'][1][:, 0] + 0.01*rng.normal(size=27)))
pyscf_check(s, Pb)
dE = energy(s, Pb) - E0
assert dE < -1e-4 and asym(s, Pb, [1]) > 0.02 and asym(s, Pb, [2, 4, 7, 9, 11]) < 1e-4
print("H6 6-31G R=4.0 A lowest M per block [dimension] (Eh):")
print(show(bl))
print(f"E symmetric = {E0:.6f} Eh, dE broken = {dE:.6f} Eh = {dE*EV:.4f} eV")
print(f"6-31G singlet b2u onset Rc = {brentq(lowest, 1.0, 6.0, args=('6-31g', 'b2u'), xtol=1e-7):.4f} A")

# PPP ring, round parameters in eV
t, gam = 0.25, [12.0, 6.0, 4.0, 3.0]
h, eri = np.zeros((6, 6)), np.zeros((6, 6, 6, 6))
for i in range(6):
    h[i, (i+1) % 6] = h[(i+1) % 6, i] = -t
    for j in range(6):
        eri[i, i, j, j] = gam[min((i-j) % 6, (j-i) % 6)]
s = make(h, eri, 0.0, 1); eps, C = sym_scf(s); bl = blocks(s, eps, C)
lam, b, g = bl['b2u'][0][0], quartic(s, C, bl['b2u'][1][:, 0]), gam[1] - gam[3]
assert abs(lam - (2*t - g/3)) < 1e-10 and abs(b - 2*g/3) < 1e-10
dE = min(energy(s, dens(descend(s, C, 0.1*rng.normal(size=9)))) for _ in range(4)) - energy(s, dens(C))
assert abs(dE + (2*t - g/3)**2/(2*g/3)) < 1e-7
print(f"PPP: t = {t} eV, gamma11,12,13,14 = {gam} eV, critical t = g/6 = {g/6:.3f} eV")
print(f"PPP: lam = {lam:.4f} eV, b = {b:.4f} eV, u* = {-lam/b:.4f}, dE = {dE:.4f} eV")
print("success")
```

Printed output:

```
H6 6-31G R=2.0 A, core-Hamiltonian start
asymmetry of P after 8 free Roothaan steps = 4.7e-15
gradient norm a1g = 0.6571 Eh, rest = 2.7e-09 Eh
H6 STO-3G R=2.0 A lowest M per block [dimension] (Eh):
b1u[2] +0.2763 b2u[1] +0.0763 e1u[2] +0.4812 e2g[4] +0.2660
STO-3G singlet b2u onset Rc = 2.8169 A
H6 STO-3G R=3.2 A
orbital energies (Eh): a1g -0.1928 e1u -0.1579 e1u -0.1579 e2g -0.0048 e2g -0.0048 b1u +0.0307
invariant determinants (Eh): a1ge1u -1.93216 a1ge2g -1.76067 b1ue1u -1.76064 b1ue2g -1.80926
asymmetry of F for half-filled e shells (one choice of orbitals) = 0.1620 Eh
lowest M per block [dimension] (Eh):
b1u[2] +0.1018 b2u[1] -0.0122 e1u[2] +0.3391 e2g[4] +0.0781
max |finite-difference Hessian/4 - M| = 2.7e-07 Eh
E symmetric = -1.932163 Eh, gap = 0.15307 Eh
lam = -0.012220 Eh, b = 0.055093 Eh
gamma12 = 0.16536 Eh, gamma14 = 0.08268 Eh, 2g/3 = 0.05512 Eh
u* formula = 0.22180, e2g weight found = 0.22180, theta* = 19.45 deg
E broken (free minimisation) = -1.934874 Eh
dE found = -0.002710 Eh = -0.0738 eV, -lam^2/b = -0.002710 Eh
bond orders: symmetric 0.6667, broken 0.9553 and 0.2301
broken occupied energies (Eh): -0.1865 -0.1638 -0.1638
broken: lowest M = 0.02173 Eh, -lam(2-u*) = 0.02173 Eh
Roothaan gain found = 1.07983, 1-lam/gap = 1.07983
triplet b1u eigenvalue = -0.59972 Eh, triplet onset R = 1.1821 A
H6 6-31G R=4.0 A lowest M per block [dimension] (Eh):
a1g[2] +1.0935 a2g[1] +1.1283 b1u[4] +0.0716 b2u[2] -0.0157 e1u[8] +0.2398 e2g[10] +0.0536
E symmetric = -2.305920 Eh, dE broken = -0.005566 Eh = -0.1514 eV
6-31G singlet b2u onset Rc = 3.0671 A
PPP: t = 0.25 eV, gamma11,12,13,14 = [12.0, 6.0, 4.0, 3.0] eV, critical t = g/6 = 0.500 eV
PPP: lam = -0.5000 eV, b = 2.0000 eV, u* = 0.2500, dE = -0.1250 eV
success
```
